# Singlet–triplet kink in the second-electron addition line of a Si/SiGe dot

## Statement

**Model and conventions.** A dot in a Si/SiGe well holds one or two electrons in an in-plane magnetic field $B>0$. The following premises define the model.

- The Zeeman term of each electron is $g\mu_B B\,s_z$ with $g>0$ and $s_z=\pm\tfrac12$. The field has no other effect on the dot.
- Spin–orbit coupling is left out, so singlets and triplets do not mix.
- At $B=0$ the lowest two-electron singlet has energy $E_S$ and the lowest triplet has energy $E_T$, with $E_{ST}=E_T-E_S>0$.
- The temperature is low enough that the transition from one to two electrons marks the difference of ground-state energies, $\mu_2=E_0(2)-E_0(1)$.
- A gate voltage $V$, counted from a fixed reference, lowers $\mu_2$ by $e\alpha V$. Here $e>0$, and the lever arm $\alpha$ and the splitting $E_{ST}$ are constant over the range used. The reservoir potential is independent of $B$.

**Kink.** With $\mu_2(0)$ the addition energy at zero field and at the reference voltage,

$$
\mu_2(B)=\begin{cases}\mu_2(0)+\tfrac12 g\mu_B B, & B\le B^*,\\[2pt] \mu_2(0)+E_{ST}-\tfrac12 g\mu_B B, & B\ge B^*,\end{cases}
\qquad B^*=\frac{E_{ST}}{g\mu_B}.
$$

The transition voltage therefore rises with slope $s$ below $B^*$ and falls with slope $-s$ above it, where $s=g\mu_B/(2e\alpha)$.

**Inversion.** Let $\bar B_\mp$ and $\bar V_\mp$ be the mean fields and voltages of the $n_\mp$ readings below ($-$) and above ($+$) the kink. Let $S_\mp=\sum_\mp(B_i-\bar B_\mp)^2$, $S=S_-+S_+$ and $D=\bar V_+-\bar V_-$. Least squares with equal weights gives

$$
s=\frac{\sum_-(B_i-\bar B_-)V_i-\sum_+(B_i-\bar B_+)V_i}{S},\qquad
B^*=\frac{\bar B_-+\bar B_+}{2}+\frac{D}{2s},
$$

$$
E_{ST}=g\mu_B B^*,\qquad \alpha=\frac{g\mu_B}{2es}.
$$

**Errors.** For independent voltage errors of zero mean and standard deviation $\sigma_V$, and exact fields, to first order in the errors,

$$
\sigma_s=\frac{\sigma_V}{\sqrt S},\qquad
\sigma_{B^*}=\frac{\sigma_V}{2s}\sqrt{\frac1{n_-}+\frac1{n_+}+\frac{D^2}{s^2S}} .
$$

**Valley splitting.** If the lowest triplet places one electron in each of the two lowest valley states, and the interaction energy is the same in this triplet and in the lowest singlet, then $E_{ST}=E_v$, the single-electron valley splitting.

## Problem

The readings below are made up for this exercise and rounded as data are. Their standard uncertainty, rounding included, is $\sigma_V=$ 0.01 mV.

| Rising branch: $B$ (T) | $V$ (mV) | Falling branch: $B$ (T) | $V$ (mV) |
|---|---|---|---|
| 0.3 | 0.18 | 2.1 | 0.79 |
| 0.6 | 0.34 | 2.4 | 0.62 |
| 0.9 | 0.52 | 2.7 | 0.44 |
| 1.2 | 0.70 | 3.0 | 0.26 |

The $g$-factor is assumed to be 2.00, with an assumed standard uncertainty $\sigma_g=$ 0.01 that is independent of the voltage errors. Find $B^*$, $E_{ST}$ and $\alpha$ with their uncertainties.

## Solution

The branch means are $\bar B_-=$ 0.75 T, $\bar B_+=$ 2.55 T, $\bar V_-=$ 0.4350 mV and $\bar V_+=$ 0.5275 mV. The field spreads add up to $S=$ 0.90 T². Insertion gives the following values, each with its standard uncertainty.

| Quantity | Value | Uncertainty |
|---|---|---|
| $s$ (mV/T) | 0.585 | 0.011 |
| $B^*$ (T) | 1.729 | 0.006 |
| $E_{ST}$ (μeV) | 200.2 | 1.2 |
| $\alpha$ | 0.0989 | 0.0019 |

The last two uncertainties include that of $g$:

$$
\left(\frac{\sigma_{E}}{E_{ST}}\right)^2=\left(\frac{\sigma_{B^*}}{B^*}\right)^2+\left(\frac{\sigma_g}{g}\right)^2,\qquad
\left(\frac{\sigma_\alpha}{\alpha}\right)^2=\left(\frac{\sigma_s}{s}\right)^2+\left(\frac{\sigma_g}{g}\right)^2 .
$$

In $\sigma_E$ the $g$-factor term is the larger of the two.

The inferred $B^*$ lies between the two groups of fields, which agrees with the assignment of the readings to branches. The sum of squared residuals divided by $\sigma_V^2$ is 1.73. Its expected value is 5, for eight readings and three fitted parameters, so the residuals give no sign of scatter beyond $\sigma_V$.

Under the valley-triplet premises, $E_v=$ 200.2 μeV with the same uncertainty. This is a value of the model dot.

## Proof of the kink

The one-electron ground state has $s_z=-\tfrac12$ in the lowest orbital and valley state. With $\varepsilon_-$ the energy of that state at $B=0$,

$$E_0(1)=\varepsilon_--\tfrac12g\mu_BB .$$

Singlets do not shift with $B$, so the lowest one stays at $E_S$. A triplet shifts by $g\mu_BB\,M$ with $M=-1,0,1$, so the lowest triplet state is the $M=-1$ member at $E_T-g\mu_BB$. Hence

$$E_0(2)=\min\left(E_S,\;E_S+E_{ST}-g\mu_BB\right).$$

The two entries are equal at $g\mu_BB^*=E_{ST}$. Subtracting $E_0(1)$ on each side of $B^*$ gives the stated branches, with $\mu_2(0)=E_S-\varepsilon_-$.

The transition occurs where $\mu_2(B)-e\alpha V$ equals the reservoir potential. Differentiation along this line gives $dV/dB=(d\mu_2/dB)/(e\alpha)=\pm g\mu_B/(2e\alpha)$.

For the valley statement, let $\varepsilon_+=\varepsilon_-+E_v$ be the upper valley level, and let $W_S$ and $W_T$ be the interaction energies of the two states. Then $E_S=2\varepsilon_-+W_S$ and $E_T=\varepsilon_-+\varepsilon_++W_T$, so

$$E_{ST}=E_v+W_T-W_S .$$

The premise $W_T=W_S$ gives $E_{ST}=E_v$. Without it, the inferred $E_v$ is $E_{ST}-(W_T-W_S)$.

## Proof of the inversion

Write the branches as $V=a+sB$ and $V=c-sB$. They meet at $B^*=(c-a)/(2s)$. The quantity to minimise is

$$Q=\sum_-(V_i-a-sB_i)^2+\sum_+(V_i-c+sB_i)^2 .$$

The conditions $\partial Q/\partial a=0$ and $\partial Q/\partial c=0$ give

$$a=\bar V_--s\bar B_-,\qquad c=\bar V_++s\bar B_+ .$$

With these inserted, $Q$ contains the deviations from the branch means, and $\partial Q/\partial s=0$ gives the stated $s$. The difference $c-a=D+s(\bar B_-+\bar B_+)$, divided by $2s$, gives the stated $B^*$.

## How errors carry through

**Random errors.** The estimate of $s$ is a weighted sum of the $V_i$ with weights $w_i=\pm(B_i-\bar B_\mp)/S$, the upper sign belonging to the rising branch. Since $\sum w_i^2=1/S$, the variance of $s$ is $\sigma_V^2/S$. The weights sum to zero within each branch, so $s$ is uncorrelated with $\bar V_-$ and $\bar V_+$, and therefore with $D$. The variance of $D$ is $\sigma_V^2(1/n_-+1/n_+)$. To first order,

$$\delta B^*=\frac{\delta D}{2s}-\frac{D\,\delta s}{2s^2},$$

and adding the two variances gives the stated $\sigma_{B^*}$. The products $E_{ST}=g\mu_BB^*$ and $\alpha=g\mu_B/(2es)$ then give the relative errors used in the solution.

**Voltage scale.** A common positive factor on all voltages multiplies $D$ and $s$ alike. It cancels in $B^*$ and $E_{ST}$, while $\alpha$ is divided by it.

**Linear drift.** Let an unnoticed drift add $\kappa B$ to every voltage. The estimate of $s$ changes by $\kappa(S_--S_+)/S$, which vanishes here because $S_-=S_+$. The difference $D$ changes by $\kappa(\bar B_+-\bar B_-)$, so

$$\Delta B^*=\frac{\kappa(\bar B_+-\bar B_-)}{2s},\qquad \Delta E_{ST}=g\mu_B\,\Delta B^* .$$

An assumed drift of 0.01 mV/T shifts $E_{ST}$ by 1.8 μeV, which exceeds the standard uncertainty $\sigma_E$ found above.